# Oxygen Impingement at One Microtorr and the Correction for Capture: a program that tests the result

```python
# Result under test: an ideal gas in equilibrium strikes a wall at the rate
#     flux = p / sqrt(2 pi m k T)   (molecules per area per time),
# which for O2 at 300 K and 1e-6 torr is about 3.6e14 per cm^2 per second.
# Symbols: p pressure, m mass of one molecule, k Boltzmann constant,
# T gas temperature, n number density, s sticking probability.
# SI units are used inside the program; fluxes are printed per cm^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

k = const.k
pressure_torr = 1.0e-6
pressure = pressure_torr * const.torr
temperature = 300.0
hot_temperature = 1000.0
molar_mass_g = 31.998
mass = molar_mass_g * 1e-3 / const.N_A
PER_CM2 = 1e-4  # converts a number per m^2 to a number per cm^2


def flux_formula(p, m, T):
    return p / np.sqrt(2 * np.pi * m * k * T)


def speed_integral(power, m, T):
    """Integral of v**power times the Boltzmann weight over all speeds."""
    cutoff = 12 * np.sqrt(k * T / m)
    return quad(lambda v: v**power * np.exp(-m * v**2 / (2 * k * T)),
                0, cutoff, epsabs=0, epsrel=1e-10, limit=200)[0]


# Angular integrals: all directions, and directions approaching the wall
all_directions = quad(np.sin, 0, np.pi)[0]
approaching = quad(np.sin, 0, np.pi / 2)[0]
cos_approaching = quad(lambda a: np.cos(a) * np.sin(a), 0, np.pi / 2)[0]
cos2_approaching = quad(lambda a: np.cos(a)**2 * np.sin(a), 0, np.pi / 2)[0]
fraction_approaching = approaching / all_directions
mean_cosine = cos_approaching / approaching
assert abs(fraction_approaching - 0.5) < 1e-10
assert abs(mean_cosine - 0.5) < 1e-10

# Pressure, mean speed and flux from the velocity distribution itself
quadrature_flux = {}
for T in (temperature, hot_temperature):
    n = pressure / (k * T)
    norm = speed_integral(2, mass, T) * all_directions
    wall_pressure = (2 * mass * n * speed_integral(4, mass, T)
                     * cos2_approaching / norm)
    assert abs(wall_pressure / pressure - 1) < 1e-7
    mean_speed_quad = speed_integral(3, mass, T) / speed_integral(2, mass, T)
    mean_speed_formula = np.sqrt(8 * k * T / (np.pi * mass))
    assert abs(mean_speed_quad / mean_speed_formula - 1) < 1e-7
    flux_quad = n * speed_integral(3, mass, T) * cos_approaching / norm
    assert abs(flux_quad / flux_formula(pressure, mass, T) - 1) < 1e-7
    quadrature_flux[T] = flux_quad

density = pressure / (k * temperature)
mean_speed = np.sqrt(8 * k * temperature / (np.pi * mass))
flux = flux_formula(pressure, mass, temperature)
hot_flux = flux_formula(pressure, mass, hot_temperature)
hot_ratio = quadrature_flux[hot_temperature] / quadrature_flux[temperature]
assert abs(hot_ratio - np.sqrt(temperature / hot_temperature)) < 1e-7
assert abs(flux * PER_CM2 - 3.6e14) < 0.05e14

# Count strikes of molecules bouncing between two parallel walls.
# Reflections are unfolded: the lower wall appears at every multiple of 2L.
rng = np.random.default_rng(12345)
molecules = 1_000_000
box_length = 0.1
duration = 5.0e-3
start = rng.uniform(0, box_length, molecules)
normal_velocity = rng.normal(0, np.sqrt(k * temperature / mass), molecules)
unfolded_end = start + normal_velocity * duration
strikes = np.abs(np.floor(unfolded_end / (2 * box_length)))
box_flux = density * box_length * strikes.mean() / duration
# The statistical error is about 0.1 percent for this sample size.
assert abs(box_flux / flux - 1) < 0.006

# Count atoms in one (001) plane of the diamond-structure cubic cell
lattice = const.physical_constants["lattice parameter of silicon"][0]
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
cell = np.vstack([fcc, fcc + 1])  # coordinates in quarters of the cell edge
atoms_in_plane = int(np.sum(cell[:, 2] == 0))
assert len(cell) == 8 and atoms_in_plane == 2
site_density = atoms_in_plane / lattice**2
strikes_per_site = flux / site_density


def collection_time(s):
    """Time to collect one O atom per surface Si atom at constant sticking."""
    return site_density / (2 * s * flux)


# Random arrivals and captures on a small patch of surface
low_sticking = 0.01
patch_sites = 20_000
patch_rate = quadrature_flux[temperature] * patch_sites / site_density
arrival_times = np.cumsum(rng.exponential(1 / patch_rate, 1_300_000))
captured_atoms = 2 * np.cumsum(rng.random(arrival_times.size) < low_sticking)
assert captured_atoms[-1] >= patch_sites
simulated_time = arrival_times[np.searchsorted(captured_atoms, patch_sites)]
# Ten thousand random captures give a statistical error near 1 percent.
assert abs(simulated_time / collection_time(low_sticking) - 1) < 0.05

print(f"pressure: {pressure_torr:.1e} torr")
print(f"pressure: {pressure:.5e} Pa")
print(f"gas temperature: {temperature:.0f} K")
print(f"Boltzmann constant: {k:.6e} J/K")
print(f"thermal energy kT: {k * temperature:.5e} J")
print(f"molar mass of O2: {molar_mass_g:.3f} g/mol")
print(f"mass of one O2 molecule: {mass:.5e} kg")
print(f"number density: {density:.4e} per m^3")
print(f"mean speed: {mean_speed:.2f} m/s")
print(f"fraction approaching wall: {fraction_approaching:.4f} (no unit)")
print(f"mean cosine of those approaching: {mean_cosine:.4f} (no unit)")
print(f"square root of 2 pi m k T: {pressure / flux:.5e} kg m/s")
print(f"flux, formula: {flux:.4e} per m^2 per s")
print(f"flux, formula: {flux * PER_CM2:.4e} per cm^2 per s")
print(f"flux, quadrature: {quadrature_flux[temperature] * PER_CM2:.4e}"
      " per cm^2 per s")
print(f"flux, counted in box: {box_flux * PER_CM2:.3e} per cm^2 per s")
print(f"molecules launched in box: {molecules} (count)")
print(f"overcount n*vbar: {density * mean_speed * PER_CM2:.4e}"
      " per cm^2 per s")
print(f"hot gas temperature: {hot_temperature:.0f} K")
print(f"flux of hot gas, same pressure: {hot_flux * PER_CM2:.4e}"
      " per cm^2 per s")
print(f"hot-to-300 K flux ratio: {hot_ratio:.4f} (no unit)")
print(f"silicon lattice parameter: {lattice * 1e9:.5f} nm")
print(f"atoms per cell face in one (001) plane: {atoms_in_plane} (count)")
print(f"Si(001) site density: {site_density * PER_CM2:.4e} per cm^2")
print(f"strikes per site: {strikes_per_site:.4f} per s")
print(f"mean time between strikes on a site: {1 / strikes_per_site:.3f} s")
print(f"collection time at s = 1: {collection_time(1.0):.3f} s")
print(f"collection time at s = {low_sticking}: "
      f"{collection_time(low_sticking):.1f} s")
print(f"simulated time at s = {low_sticking}: {simulated_time:.1f} s")
print("done: every assertion held")
```

It prints:

```
pressure: 1.0e-06 torr
pressure: 1.33322e-04 Pa
gas temperature: 300 K
Boltzmann constant: 1.380649e-23 J/K
thermal energy kT: 4.14195e-21 J
molar mass of O2: 31.998 g/mol
mass of one O2 molecule: 5.31339e-26 kg
number density: 3.2188e+16 per m^3
mean speed: 445.54 m/s
fraction approaching wall: 0.5000 (no unit)
mean cosine of those approaching: 0.5000 (no unit)
square root of 2 pi m k T: 3.71859e-23 kg m/s
flux, formula: 3.5853e+18 per m^2 per s
flux, formula: 3.5853e+14 per cm^2 per s
flux, quadrature: 3.5853e+14 per cm^2 per s
flux, counted in box: 3.586e+14 per cm^2 per s
molecules launched in box: 1000000 (count)
overcount n*vbar: 1.4341e+15 per cm^2 per s
hot gas temperature: 1000 K
flux of hot gas, same pressure: 1.9637e+14 per cm^2 per s
hot-to-300 K flux ratio: 0.5477 (no unit)
silicon lattice parameter: 0.54310 nm
atoms per cell face in one (001) plane: 2 (count)
Si(001) site density: 6.7806e+14 per cm^2
strikes per site: 0.5288 per s
mean time between strikes on a site: 1.891 s
collection time at s = 1: 0.946 s
collection time at s = 0.01: 94.6 s
simulated time at s = 0.01: 95.7 s
done: every assertion held
```
